# Curvature of the first light-hole subband in an infinite GaAs well

## Problem

Holes in GaAs are confined along \(z\parallel[001]\) by hard walls at \(z=0\) and \(z=L\), and move freely in the plane with wave vector \(\mathbf k=(k_x,k_y)\), \(k=|\mathbf k|\). It is claimed that the first light-hole subband, LH1, starts with electron-like curvature because the second heavy-hole subband, HH2, lies just beyond it.

1. Under what condition does HH2 lie beyond LH1?
2. What is the curvature of LH1 at \(k=0\), to second order in \(k\)?
3. Is HH2 responsible for its sign, and up to what \(k\) does the parabola hold?
4. What becomes of the claim when the walls are finite?

Use \(L=10\) nm and two parameter sets, both rough values in common use for GaAs:

- set A: \((\gamma_1,\gamma_2,\gamma_3)=(6.98,\,2.06,\,2.93)\);
- set B: \((6.85,\,2.10,\,2.90)\).

**Conventions.** Hole energy is counted positive into the valence band, so "beyond" means at larger hole energy. The electron energy is minus the hole energy. A subband is electron-like where its hole energy falls as \(k\) grows. The four-band Luttinger-Kohn Hamiltonian acts on the \(J=3/2\) states \(|m\rangle\), with \(m=\pm3/2\) heavy and \(m=\pm1/2\) light:

\[
H=\frac{\hbar^2}{2m_0}\Big[\big(\gamma_1+\tfrac52\gamma_2\big)\mathbf K^2-2\gamma_2\sum_i K_i^2J_i^2-4\gamma_3\sum_{i<j}K_iK_j\{J_i,J_j\}\Big].
\]

Here \(\mathbf K=(k_x,k_y,k_z)\), \(k_z=-i\,d/dz\) and \(\{A,B\}=(AB+BA)/2\). The split-off band, strain and inversion asymmetry are left out. All envelope components vanish at the walls.

## Ingredients of the Hamiltonian

Both the estimate and the solution need three parts of \(H\), written below without the prefactor \(\hbar^2/2m_0\).

**Motion along z.** The coefficient of \(k_z^2\) is \(\gamma_1+\frac52\gamma_2-2\gamma_2m^2\). With \(m^2=9/4\) and \(1/4\) it gives \(\gamma_1-2\gamma_2\) for heavy and \(\gamma_1+2\gamma_2\) for light holes. The envelopes \(\sqrt{2/L}\,\sin(n\pi z/L)\) then have the edges

\[
E_{\mathrm{HH}n}=(\gamma_1-2\gamma_2)\frac{n^2\pi^2}{L^2},\qquad
E_{\mathrm{LH}n}=(\gamma_1+2\gamma_2)\frac{n^2\pi^2}{L^2}.
\]

**Motion in the plane.** The diagonal elements of \(J_x^2\) and \(J_y^2\) are equal, \(\frac12(\frac{15}{4}-m^2)\), which is \(7/4\) for light and \(3/4\) for heavy holes. The direct terms are therefore

\[
\big(\gamma_1+\tfrac52\gamma_2-\tfrac72\gamma_2\big)k^2=(\gamma_1-\gamma_2)k^2\ \text{(light)},\qquad
(\gamma_1+\gamma_2)k^2\ \text{(heavy)}.
\]

The remaining in-plane terms change \(m\) by \(\pm2\). They link light to heavy holes with a strength proportional to \(k^2\), and so enter the energy of LH1 at order \(k^4\).

**Mixed terms.** With \(k_\pm=k_x\pm ik_y\) and \(J_\pm=J_x\pm iJ_y\), we have \(k_xJ_x+k_yJ_y=\frac12(k_-J_++k_+J_-)\). The terms linear in \(k\) are

\[
-2\gamma_3k_z\big(k_-\{J_+,J_z\}+k_+\{J_-,J_z\}\big).
\]

The element \(\langle m+1|\{J_+,J_z\}|m\rangle\) equals \(\langle m+1|J_+|m\rangle\,(2m+1)/2\). For \(m=1/2\) it is \(\sqrt3\cdot1\), for \(m=-1/2\) it is zero, and for \(m=-3/2\) it is \(-\sqrt3\). Light holes are thus not linked to each other, and each light state is linked to one heavy state with

\[
|S|=2\sqrt3\,\gamma_3\,k\,|k_z| .
\]

## First estimate by scaling

The operator \(k_z\) is odd under reflection about the middle of the well. LH1 has an even envelope, so \(S\) links it to odd heavy-hole envelopes: HH2, HH4 and so on. HH1 is excluded, and HH2 is the nearest partner. Its distance from LH1 is

\[
d=\frac{\pi^2}{L^2}\big[4(\gamma_1-2\gamma_2)-(\gamma_1+2\gamma_2)\big]=\frac{\pi^2}{L^2}(3\gamma_1-10\gamma_2).
\]

This answers the first question: HH2 lies beyond LH1 if \(\gamma_2/\gamma_1<0.3\), whatever the width. GaAs sits almost on the border. Set A has the ratio 0.2951 and set B has 0.3066, so the two sets disagree about the order of the levels:

- set A: LH1 at 41.74 meV, HH2 at 43.02 meV, \(d>0\);
- set B: LH1 at 41.55 meV, HH2 at 39.86 meV, \(d<0\).

The claim can hold in the infinite well for set A but not for set B.

For the curvature, write the shift of LH1 as \((\hbar^2/2m_0)Ak^2\). The natural size of \(k_z\) is \(\pi/L\), so \(|S|^2\sim12\gamma_3^2k^2\pi^2/L^2\). A level at distance \(d\) beyond LH1 lowers it by \(|S|^2/d\), and the width cancels:

\[
A_{\rm est}=\gamma_1-\gamma_2-\frac{12\gamma_3^2}{3\gamma_1-10\gamma_2}.
\]

For set A this is \(4.92-103.0/0.34\approx-298\), and for set B it is \(4.75+100.9/0.45\approx+229\). The repulsion outweighs the direct term by a wide margin, and its sign follows the order of the levels.

## Exact second-order solution

**Spin.** LH1 is a degenerate pair, \(m=\pm1/2\), so we must check that the perturbation does not mix the two at order \(k^2\). Two successive steps with \(S\) lead from \(m=1/2\) to \(3/2\) and back to \(1/2\), or from \(-1/2\) to \(-3/2\) and back. A path between \(+1/2\) and \(-1/2\) needs at least one step with \(S\) and one with a \(k^2\) coupling, so it could not enter before order \(k^3\). Even that path vanishes between the two LH1 states, because \(S\) reverses the parity of the envelope and the \(k^2\) coupling keeps it. Each state can therefore be treated alone at order \(k^2\).

**Matrix element.** From the envelopes,

\[
\langle1|k_z|n\rangle=-i\,\frac{2}{L}\,\frac{n\pi}{L}\int_0^L\sin\frac{\pi z}{L}\cos\frac{n\pi z}{L}\,dz .
\]

The product under the integral is \(\frac12[\sin((n+1)\pi z/L)-\sin((n-1)\pi z/L)]\). Since \(\int_0^L\sin(p\pi z/L)\,dz\) is \(2L/(p\pi)\) for odd \(p\) and zero for even \(p\), the integral vanishes for odd \(n\). For even \(n\) it is

\[
\frac{L}{\pi}\Big(\frac1{n+1}-\frac1{n-1}\Big)=-\frac{2L}{\pi(n^2-1)},
\qquad\text{so}\qquad
\langle1|k_z|n\rangle=\frac{4in}{L(n^2-1)} .
\]

For HH2 its size is \(8/(3L)=0.2667\) nm\(^{-1}\).

**Curvature.** Second-order perturbation theory adds \(|S_n|^2/(E_{\mathrm{LH1}}-E_{\mathrm{HH}n})\) for each even \(n\), where \(|S_n|^2=12\gamma_3^2k^2\cdot16n^2/[L^2(n^2-1)^2]\). The factors \(1/L^2\) cancel and leave

\[
A=\gamma_1-\gamma_2-\frac{192\gamma_3^2}{\pi^2}\sum_{n=2,4,\dots}\frac{n^2}{(n^2-1)^2\,[(\gamma_1-2\gamma_2)n^2-(\gamma_1+2\gamma_2)]}.
\]

The result depends neither on \(L\) nor on the direction of \(\mathbf k\).

**The sum in closed form.** Let \(\rho^2=(\gamma_1+2\gamma_2)/(\gamma_1-2\gamma_2)\) and take \(\gamma_1-2\gamma_2\) out of the bracket. Partial fractions in \(n^2\) give

\[
\frac{n^2}{(n^2-1)^2(n^2-\rho^2)}=\frac{\rho^2}{(\rho^2-1)^2}\Big[\frac1{n^2-\rho^2}-\frac1{n^2-1}\Big]-\frac{1}{(\rho^2-1)(n^2-1)^2}.
\]

The cotangent series \(\pi\cot\pi u=1/u+\sum_{m\ge1}2u/(u^2-m^2)\), with \(n=2m\) and \(u=s/2\), yields

\[
T(s)\equiv\sum_{n\ \rm even}\frac1{n^2-s^2}=\frac1{2s^2}-\frac{\pi}{4s}\cot\frac{\pi s}{2}.
\]

Hence \(T(1)=1/2\). Differentiating with respect to \(s^2\) gives \(\sum1/(n^2-s^2)^2=T'(s)/2s\), where

\[
T'(s)=-\frac1{s^3}+\frac{\pi}{4s^2}\cot\frac{\pi s}2+\frac{\pi^2}{8s\sin^2(\pi s/2)},
\]

so that \(\sum1/(n^2-1)^2=\pi^2/16-1/2\). Collecting the three pieces, the sum is

\[
\frac{\rho^2}{(\rho^2-1)^2}\Big[\frac1{2\rho^2}-\frac12-\frac{\pi}{4\rho}\cot\frac{\pi\rho}2\Big]-\frac{\pi^2/16-1/2}{\rho^2-1}.
\]

The first two terms in the bracket contribute \(-1/[2(\rho^2-1)]\), which cancels the \(+1/[2(\rho^2-1)]\) of the last piece. What remains is

\[
-\frac{\pi\rho\cot(\pi\rho/2)}{4(\rho^2-1)^2}-\frac{\pi^2}{16(\rho^2-1)} .
\]

We multiply by \(-192\gamma_3^2/[\pi^2(\gamma_1-2\gamma_2)]\) and use \(\rho^2-1=4\gamma_2/(\gamma_1-2\gamma_2)\) and \(\rho(\gamma_1-2\gamma_2)=\sqrt{\gamma_1^2-4\gamma_2^2}\):

\[
A=\gamma_1-\gamma_2+\frac{3\gamma_3^2}{\gamma_2}+\frac{3\gamma_3^2}{\pi\gamma_2^2}\sqrt{\gamma_1^2-4\gamma_2^2}\;\cot\frac{\pi\rho}{2}.
\]

At \(\rho=2\), which is \(\gamma_2/\gamma_1=0.3\), the cotangent has a pole: LH1 and HH2 coincide there. Just below \(\rho=2\) it is large and negative, just above large and positive.

**Numbers.** For set A the terms of the sum give

\[
A=4.92-218.31-0.425\approx-213.8,
\]

where 218.31 comes from HH2 and 0.425 from all higher partners together. The hole mass \(m_0/A\) is \(-0.0047\,m_0\). For set B, \(A=+165.9\). Diagonalizing the four-band Hamiltonian at \(kL=5\times10^{-4}\), with 20 sine functions per component, gives \(-213.81\) and \(+165.88\).

**The role of HH2.** If the coupling to HH2 is switched off in the diagonalization for set A, the result is \(A=+4.50\), a hole-like curvature. HH2 is therefore the cause of the negative sign. Its closeness is a separate matter. Move HH2 alone, with every coupling held fixed, to a distance \(\delta\) from LH1 in units of \(\hbar^2\pi^2/2m_0L^2=3.760\) meV. Its term becomes \((192\gamma_3^2/\pi^2)(4/9)/\delta\), and \(A\) vanishes at

\[
\delta_c=\frac{256\gamma_3^2/3\pi^2}{\gamma_1-\gamma_2-0.425}=\frac{74.2}{4.495}\approx16.5,
\]

or 62.1 meV. The actual distance is 1.28 meV. The curvature is electron-like because HH2 lies beyond LH1 by less than this critical gap; it is very large because HH2 lies just beyond.

## Where the parabola ends

A small energy denominator makes the second-order term large and its range short. To see how short, keep LH1 and HH2 and treat their coupling without expansion. Measured from the LH1 edge, in units of \(\hbar^2/2m_0\), the two-level matrix is

\[
\begin{pmatrix}(\gamma_1-\gamma_2)k^2&ck\\ ck&d+(\gamma_1+\gamma_2)k^2\end{pmatrix},
\qquad c=2\sqrt3\,\gamma_3\,\frac{8}{3L}=\frac{16\gamma_3}{\sqrt3\,L}.
\]

The phase of the coupling does not affect the eigenvalues. Half the trace is \(d/2+\gamma_1k^2\), and half the difference of the diagonal elements is \(d/2+\gamma_2k^2\). The lower level is

\[
E_-(k)=\frac d2+\gamma_1k^2-\sqrt{\Big(\frac d2+\gamma_2k^2\Big)^2+c^2k^2}.
\]

For \(ck\ll d/2\) the root is \(d/2+\gamma_2k^2+c^2k^2/d\) to order \(k^2\), which returns the direct term and the HH2 term. The expansion fails near \(k_c=d/2c\). With \(d=0.34\,\pi^2/L^2=0.0336\) nm\(^{-2}\) and \(c=2.71\) nm\(^{-1}\), \(k_c=0.0062\) nm\(^{-1}\). The shifts of LH1 along [100] for set A are, in meV:

| \(k/k_c\) | four-band | parabola | two-level |
|---|---|---|---|
| 0.25 | −0.0193 | −0.0196 | −0.0192 |
| 1 | −0.258 | −0.313 | −0.257 |
| 4 | −1.88 | −5.01 | −1.85 |

At \(k_c\) the parabola overstates the four-band shift by 21%; at \(4k_c\) it is too large by a factor of 2.7. The mass \(-0.0047\,m_0\) describes a very small region around \(k=0\).

The electron-like slope lasts much longer than the parabola. For \(ck\gg d/2+\gamma_2k^2\) the root tends to \(ck\), and \(E_-\approx d/2-ck+\gamma_1k^2\): the fall is first linear and is then stopped by the direct terms. The minimum of this form lies at

\[
k=\frac{c}{2\gamma_1}\approx0.19\ \text{nm}^{-1},\qquad E_-\approx\frac d2-\frac{c^2}{4\gamma_1}\approx-0.246\ \text{nm}^{-2}.
\]

With \(\hbar^2/2m_0=3.760\,L^2/\pi^2=38.1\) meV nm\(^2\) the depth is 9.4 meV. The four-band calculation turns at 0.19 nm\(^{-1}\) with a depth of 10.6 meV along [100], and at 0.18 nm\(^{-1}\) with 10.1 meV along [110]. The difference between the directions comes from the \(k^2\) couplings, which are absent from \(A\). These couplings also help to fix the turning point, so the agreement at 0.19 nm\(^{-1}\) is partly a cancellation. With them switched off, the coupling through \(S\) to further subbands lets LH1 fall isotropically to about 0.24 nm\(^{-1}\) or beyond, by about 12 meV, and the \(k^2\) couplings push the minimum back.

## Comparison of estimate and solution

For set A the estimate gave \(-298\) and the solution gives \(-214\), so the estimate is 39% too large in magnitude relative to the solution. For set B it gave \(+229\) against \(+166\), an excess of 38%. Nearly all of this comes from one factor. The estimate took \(\pi/L=3.14/L\) for the matrix element of \(k_z\), whereas its value is \(2.67/L\). The squares have the ratio \((8/3\pi)^2=0.72\), and \(0.72\times303=218\) is the HH2 term. The higher partners, which the estimate omits, change \(A\) by 0.2%.

Scaling thus finds the sign, the independence of \(L\) and the order of magnitude. It finds the sign because a near-degenerate partner dominates. No scaling argument can decide on which side of LH1 that partner lies: this rests on \(3\gamma_1-10\gamma_2\), a difference of two numbers near 21 that agree to about 2%.

## Finite walls and real GaAs wells

A width of 10 nm is typical of GaAs wells between AlGaAs barriers, but hard walls are not. Take a barrier of 150 meV, a rough typical value, with the same \(\gamma_i\) inside and outside. The envelope now decays outside as \(e^{-\kappa|z|}\), with \(\kappa^2=(V-E)/[(\hbar^2/2m_0)(\gamma_1\pm2\gamma_2)]\). For set A the computed edges are 23.07 meV for LH1 and 31.06 meV for HH2, so \(1/\kappa\) is about 1.8 nm for LH1 and 1.0 nm for HH2. The lighter motion along \(z\) reaches further into the barrier. A well widened by \(1/\kappa\) on each side reproduces the shift: \(41.74\,(10/13.6)^2\approx22.6\) meV and \(43.02\,(10/12)^2\approx30\) meV. LH1 drops more than HH2, and the gap opens from 1.28 to 7.99 meV.

At \(L=10\) nm this settles the order of the levels for both sets. With finite walls the gap and \(A\) depend on \(L\). As the well widens the infinite-well order returns, and for set B with four bands the widened-well estimate puts the crossing near 80 nm. The split-off band, placed at a rough 340 meV, also lowers LH1. Including these effects gives:

| Set, walls | bands | HH2−LH1 (meV) | \(A\) |
|---|---|---|---|
| A, infinite | 6 | 2.75 | −88 |
| A, finite | 4 | 7.99 | −9.9 |
| A, finite | 6 | 8.64 | −8.2 |
| B, infinite | 6 | −0.16 | +1536 |
| B, finite | 4 | 6.13 | −13.9 |
| B, finite | 6 | 6.81 | −11.1 |

At this width, with this barrier, and the same \(\gamma_i\) on both sides of the interface, the curvature is electron-like for both sets, with a hole mass between about \(-0.12\,m_0\) and \(-0.07\,m_0\). The infinite-well value for set A has the right sign but is 22 to 26 times too large, and for set B even the sign is wrong. The entry \(+1536\) shows how close that case lies to the pole and has no use as a number. The wider gap alone would reduce the HH2 term of set A from 218 to \(218\times1.28/7.99\approx35\). The four-band value \(-9.9\) corresponds to a total reduction of only 15 below the direct term. The other heavy-hole states cannot explain the difference: those that couple to LH1 are odd and lie beyond HH2, so they only lower LH1 further. The difference comes from the changed envelopes, which weaken the matrix element of \(k_z\) between LH1 and HH2 from 0.2667 to 0.1715 nm\(^{-1}\). Its square falls to 0.41 of the infinite-well value, and \(35\times0.41\approx14\) is the HH2 term that remains.

The figures depend on the assumed barrier: for set A with four bands, barriers of 120 and 180 meV give \(A\approx-8.3\) and \(-11.4\). The finite-wall gaps are converged to about 0.01 meV. The change of \(\gamma_i\) at the interface is left out as well. Barrier values interpolated to Al\(_{0.3}\)Ga\(_{0.7}\)As, with symmetrized operator products, reduce \(|A|\) by 12 to 16% and bring the masses to between about \(-0.14\,m_0\) and \(-0.09\,m_0\); the sign stays negative. Strain and inversion asymmetry remain outside these figures; strain in particular shifts light against heavy holes and can alter the gap. Temperature limits the use of the mass. With finite walls and six bands, LH1 along [100] falls by only about 2.0 meV (set A) or 2.6 meV (set B) before it turns near 0.14 nm\(^{-1}\). At 300 K, \(k_BT=25.9\) meV is ten or more times this depth, so thermal holes in LH1 spread far beyond the range of the parabola, and their behaviour has to be taken from the full dispersion. The main edges, terms and masses are listed in the numerical output.

## Calculated quantities

```
well width = 10.0 nm
hbar^2 pi^2/(2 m0 L^2) = 3.760 meV
set A: gamma1, gamma2, gamma3 = 6.98, 2.06, 2.93
set A: gamma2/gamma1 = 0.2951
set A: HH1 edge = 10.75 meV
set A: LH1 edge = 41.74 meV
set A: HH2 edge = 43.02 meV
set A: HH2 - LH1 = 1.28 meV
set A: A closed form = -213.82
set A: A diagonalization = -213.81
set B: gamma1, gamma2, gamma3 = 6.85, 2.1, 2.9
set B: gamma2/gamma1 = 0.3066
set B: HH1 edge = 9.96 meV
set B: LH1 edge = 41.55 meV
set B: HH2 edge = 39.86 meV
set B: HH2 - LH1 = -1.69 meV
set B: A closed form = 165.88
set B: A diagonalization = 165.88
set A: |<1|kz|2>| = 0.2667 1/nm
set A: direct term gamma1-gamma2 = 4.92
set A: HH2 term subtracted = 218.31
set A: HH4 term subtracted = 0.343
set A: all terms n>=4 subtracted = 0.425
set A: A with HH2 coupling off = 4.50
set A: hole mass 1/A = -0.00468 m0
set A: critical HH2-LH1 gap = 62.1 meV
set A: range wave vector kc = 0.00620 1/nm
set A, [100]: k (1/nm); LH1 shift (meV): 4-band, parabola, two-level
  0.00155; -0.0193, -0.0196, -0.0192
  0.00620; -0.2578, -0.3130, -0.2567
  0.02480; -1.8756, -5.0087, -1.8451
set A [100]: LH1 turns at k = 0.19 1/nm, shift -10.6 meV
set A [110]: LH1 turns at k = 0.18 1/nm, shift -10.1 meV
barrier = 150 meV, split-off = 340 meV
set, bands, barrier: LH1 edge (meV), HH2-LH1 (meV), A, 1/A (m0)
  A, 4, infinite: 41.74, 1.28, -213.8, -0.0047
  A, 4, finite: 23.07, 7.99, -9.9, -0.1009
  A, 6, infinite: 40.27, 2.75, -88.0, -0.0114
  A, 6, finite: 22.42, 8.64, -8.2, -0.1221
  B, 4, infinite: 41.55, -1.69, 165.9, 0.0060
  B, 4, finite: 23.00, 6.13, -13.9, -0.0721
  B, 6, infinite: 40.02, -0.16, 1535.6, 0.0007
  B, 6, finite: 22.31, 6.81, -11.1, -0.0898
kT at 300 K = 25.9 meV
kT/(HH2-LH1), set A infinite well = 20.2
```
